# Electron-Hydrogen Scattering Lengths and the Low-Energy Failure of Erginsoy's Law: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: for random spins the zero-energy electron-hydrogen cross
# section is pi*(a_s^2 + 3 a_t^2), so Erginsoy's law sigma = 20 a/k must fail
# as k -> 0; the scale of failure is k_c = 20 a / sigma(0).
# a_s, a_t: singlet and triplet scattering lengths; a: Bohr radius of the
# centre; k: wave number; alpha: polarisability. The scattering part is in
# atomic units, the mobility part in SI units (converted when printed).
import numpy as np
from math import factorial, gamma
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import spherical_jn

A_S, A_T = 5.97, 1.77
PI = np.pi


def averaged_sigma(states):
    """Trace over two particles with the given number of internal states."""
    n = states**2
    swap = np.zeros((n, n))
    for i in range(states):
        for j in range(states):
            swap[i * states + j, j * states + i] = 1
    one = np.eye(n)
    amplitude = A_S * (one - swap) / 2 + A_T * (one + swap) / 2
    return 4 * PI * np.trace(amplitude @ amplitude) / n


sigma0 = PI * (A_S**2 + 3 * A_T**2)
assert abs(averaged_sigma(2) / sigma0 - 1) < 1e-12


def polarisability():
    """Linear response of the 1s state in a small p-wave basis r^p exp(-r)."""
    def integral(p):
        return factorial(p) / 2**(p + 1)
    powers = [2, 3, 4]
    matrix = np.zeros((3, 3))
    for i, p in enumerate(powers):
        for j, q in enumerate(powers):
            s = p + q
            kinetic = (p * q * integral(s - 2) - s * integral(s - 1)
                       + integral(s)) / 2
            matrix[i, j] = (kinetic + integral(s - 2) - integral(s - 1)
                            + 0.5 * integral(s))
    source = np.array([2 * integral(p + 2) for p in powers])
    return 2 / 3 * source @ np.linalg.solve(matrix, source)


ALPHA = 4.5
assert abs(polarisability() - ALPHA) < 1e-9

# Local model: static atom plus polarisation, cut off at radius "cut".
R_MATCH = 20.0


def potential(r, cut):
    return (-(1 + 1 / r) * np.exp(-2 * r)
            + ALPHA / (2 * r**4) * np.expm1(-(r / cut)**6))


def inner_wave(k, cut):
    n, r0 = len(k), 1e-4
    start = np.concatenate([np.full(n, r0 - r0**2), np.full(n, 1 - 2 * r0)])

    def slope(r, y):
        return np.concatenate([y[n:], (2 * potential(r, cut) - k**2) * y[:n]])
    return solve_ivp(slope, (r0, R_MATCH), start, method="DOP853",
                     rtol=1e-9, atol=1e-11)


def length_mismatch(cut, target):
    """Zero when the model has the target scattering length."""
    u, du = inner_wave(np.zeros(1), cut).y[:, -1]
    beta = np.sqrt(ALPHA)
    c, s = np.cos(beta / R_MATCH), np.sin(beta / R_MATCH)
    f, g = R_MATCH * c, R_MATCH * s
    df, dg = c + beta / R_MATCH * s, s - beta / R_MATCH * c
    coeff_f = -(u * dg - du * g) / beta
    coeff_g = -(f * du - df * u) / beta
    return coeff_f * target + coeff_g * beta


def tune_cut(target):
    high = 5.0
    value_high = length_mismatch(high, target)
    while high > 0.5:
        low = high - 0.1
        value_low = length_mismatch(low, target)
        if value_low * value_high < 0:
            return brentq(length_mismatch, low, high, args=(target,),
                          xtol=1e-10)
        high, value_high = low, value_low
    raise RuntimeError("no cut-off radius found")


def s_phases(k, cut):
    """s-wave phase shifts modulo pi, with the long tail followed outward."""
    n = len(k)
    y = inner_wave(k, cut).y[:, -1]
    start = np.arctan2(k * y[:n], y[n:]) - k * R_MATCH

    def slope(r, phase):
        return ALPHA / (k * r**4) * np.sin(k * r + phase)**2
    return solve_ivp(slope, (R_MATCH, 5000.0), start, method="DOP853",
                     rtol=1e-8, atol=1e-10).y[:, -1]


cut_s, cut_t = tune_cut(A_S), tune_cut(A_T)
for cut in (cut_s, cut_t):  # one node at zero energy: one bound state
    wave = inner_wave(np.zeros(1), cut).y[0]
    assert np.sum(wave[1:] * wave[:-1] < 0) == 1

k_grid = np.concatenate([[0.002, 0.005, 0.01, 0.02, 0.03],
                         np.arange(0.05, 1.21, 0.025)])
phase_s, phase_t = s_phases(k_grid, cut_s), s_phases(k_grid, cut_t)
sigma_grid = PI / k_grid**2 * (np.sin(phase_s)**2 + 3 * np.sin(phase_t)**2)
assert abs(sigma_grid[0] / sigma0 - 1) < 0.01  # linear term in k remains
sigma_model = CubicSpline(np.r_[0, k_grid], np.r_[sigma0, sigma_grid])

k_c = 20 / sigma0
k_low = np.linspace(0.002, k_c, 60)
assert np.all(20 / k_low > sigma_model(k_low))
k_mid = np.linspace(0.2, 0.5, 31)
ratio_mid = 20 / k_mid / sigma_model(k_mid)
assert ratio_mid.min() > 0.7 and ratio_mid.max() < 1.4

# Largest possible s-wave cross section, searched over all phases.
k_u = PI / 5
all_phases = np.linspace(0, PI, 2001)
for factor, law_too_large in ((0.99, False), (1.01, True)):
    k = factor * k_u
    largest = np.max(4 * PI * np.sin(all_phases)**2 / k**2)
    assert (20 / k > largest) == law_too_large

# Born p-wave phase of the polarisation tail: pi*alpha*k^2/15.
born = quad(lambda x: (spherical_jn(1, x) / x)**2, 1e-6, 200, limit=500)[0]
assert abs(born / (PI / 15) - 1) < 1e-5


def transport_sigma(k, d0, d1):
    return 4 * PI / k**2 * (np.sin(d0 - d1)**2 + 2 * np.sin(d1)**2)


def angular_integrand(x, k, d0, d1):
    f = (np.exp(1j * d0) * np.sin(d0)
         + 3 * x * np.exp(1j * d1) * np.sin(d1)) / k
    return 2 * PI * (1 - x) * abs(f)**2


direct = quad(angular_integrand, -1, 1, args=(0.3, -0.7, 0.2))[0]
assert abs(direct / transport_sigma(0.3, -0.7, 0.2) - 1) < 1e-9

# Donor example: rough parameters in the regime of shallow donors in silicon.
EPS, MASS_RATIO = 11.7, 0.26
N_NEUTRAL, N_ION = 5e21, 5e17  # per cubic metre
T_USE = 2.0
M_LONG, M_TRANS = 0.92, 0.19
E_DONOR = 0.045  # eV, rough binding energy of a real donor
A0 = C.physical_constants["Bohr radius"][0]
RY = C.physical_constants["Rydberg constant times hc in eV"][0]
mass = MASS_RATIO * C.m_e
bohr = A0 * EPS / MASS_RATIO
ryd = RY * MASS_RATIO / EPS**2


def mobility(inverse_length, temperature, m=mass):
    """Thermal average; inverse_length(k) is the sum of density*sigma."""
    def integrand(x):
        k = np.sqrt(2 * m * C.k * temperature * x) / C.hbar
        return x**1.5 * np.exp(-x) / (inverse_length(k) * C.hbar * k / m)
    return C.e / m * quad(integrand, 0, 40, limit=300)[0] / gamma(2.5)


def law_length(k):
    return N_NEUTRAL * 20 * bohr / k


def constant_length(k):
    return N_NEUTRAL * sigma0 * bohr**2


def model_length(k):
    return N_NEUTRAL * bohr**2 * float(sigma_model(k * bohr))


mu_law = C.e / (20 * bohr * C.hbar * N_NEUTRAL)


def mu_constant(temperature, m=mass, radius=bohr, sigma=sigma0):
    return (C.e / (N_NEUTRAL * sigma * radius**2)
            * np.sqrt(8 / (9 * PI * m * C.k * temperature)))


for temperature in (1.0, 10.0):
    assert abs(mobility(law_length, temperature) / mu_law - 1) < 1e-6
    assert abs(mobility(constant_length, temperature)
               / mu_constant(temperature) - 1) < 1e-6
assert abs(mobility(model_length, 0.001) / mu_constant(0.001) - 1) < 0.01

energy_c = k_c**2 * ryd
t_equal = 16 / (9 * PI) * energy_c * C.e / C.k
t_root = brentq(lambda t: mobility(constant_length, t) / mu_law - 1, 0.1, 100)
assert abs(t_root / t_equal - 1) < 1e-5
temperatures = (1.0, 2.0, 4.0, 10.0)
mu_model = {t: mobility(model_length, t) for t in temperatures}
assert mu_model[1.0] > mu_model[4.0] and mu_model[1.0] > 1.5 * mu_law

# Ionised centres: Rutherford scattering cut at half their mean spacing.
half_spacing = N_ION**(-1 / 3) / 2


def coulomb_radius(k):
    return C.e**2 * mass / (4 * PI * C.epsilon_0 * EPS * (C.hbar * k)**2)


def ion_sigma(k):
    b = coulomb_radius(k)
    return 2 * PI * b**2 * np.log1p((half_spacing / b)**2)


k_thermal = np.sqrt(3 * mass * C.k * T_USE) / C.hbar
b_thermal = coulomb_radius(k_thermal)
rutherford = b_thermal**2 * quad(
    lambda t: 2 * PI * np.sin(t) * (1 - np.cos(t)) / (4 * np.sin(t / 2)**4),
    2 * np.arctan(b_thermal / half_spacing), PI)[0]
assert abs(rutherford / ion_sigma(k_thermal) - 1) < 1e-7
mu_with_ions = mobility(
    lambda k: constant_length(k) + N_ION * ion_sigma(k), T_USE)

# Sizes of the other effects left out of the constant cross section.
mu_use = mu_constant(T_USE)
ka = k_thermal * bohr
d_s = s_phases(np.array([ka]), cut_s)[0]
d_t = s_phases(np.array([ka]), cut_t)[0]
d_p = PI * ALPHA * ka**2 / 15
with_p = (transport_sigma(ka, d_s, d_p) + 3 * transport_sigma(ka, d_t, d_p)) / 4
without_p = (transport_sigma(ka, d_s, 0) + 3 * transport_sigma(ka, d_t, 0)) / 4
m_cond = 3 / (1 / M_LONG + 2 / M_TRANS)
m_dos = (M_LONG * M_TRANS**2)**(1 / 3)
mu_dos = mu_constant(T_USE, m_dos * C.m_e, A0 * EPS / m_dos)
valley_ratio = averaged_sigma(12) / sigma0
radius_real = C.hbar / np.sqrt(2 * mass * E_DONOR * C.e)
free_path = 1 / constant_length(k_thermal)

ANG = 1e10
print(f"singlet, triplet lengths: {A_S}, {A_T} Bohr radii")
print(f"singlet length: {A_S * A0 * ANG:.3f} angstrom")
print(f"triplet length: {A_T * A0 * ANG:.3f} angstrom")
print(f"singlet part of sigma(0): {PI * A_S**2 * (A0 * ANG)**2:.2f} angstrom^2")
print(f"triplet part of sigma(0): {3 * PI * A_T**2 * (A0 * ANG)**2:.2f} angstrom^2")
print(f"sigma(0): {sigma0:.2f} Bohr radii^2")
print(f"sigma(0): {sigma0 * (A0 * ANG)**2:.2f} angstrom^2")
print(f"k_c a: {k_c:.4f} (dimensionless)")
print(f"E_c for hydrogen: {k_c**2 * RY:.4f} eV")
print(f"s-wave limit k a = pi/5: {k_u:.4f} (dimensionless)")
print(f"energy at s-wave limit, hydrogen: {k_u**2 * RY:.3f} eV")
print(f"polarisability: {polarisability():.3f} Bohr radii^3")
print(f"model cut-offs: {cut_s * A0 * ANG:.4f}, {cut_t * A0 * ANG:.4f} angstrom")
print("k a | s-wave model sigma/a^2 | Erginsoy sigma/a^2 | Erginsoy/model")
for k in (0.01, 0.05, 0.1, k_c, 0.2, 0.3, 0.4, 0.5):
    s = float(sigma_model(k))
    print(f"{k:.4f} | {s:.2f} | {20 / k:.2f} | {20 / k / s:.3f}")
print(f"ratio range for k a 0.2-0.5: {ratio_mid.min():.3f} to {ratio_mid.max():.3f}")
print(f"donor inputs: mass {MASS_RATIO} m_e, dielectric constant {EPS}")
print(f"neutral donors: {N_NEUTRAL / 1e6:.1e} cm^-3")
print(f"ionised centres: {N_ION / 1e6:.1e} cm^-3")
print(f"temperature of use: {T_USE:.1f} K")
print(f"donor Bohr radius: {bohr * ANG:.2f} angstrom")
print(f"donor Rydberg: {ryd:.5f} eV")
print(f"donor sigma(0): {sigma0 * (bohr * ANG)**2:.4e} angstrom^2")
print(f"donor E_c: {energy_c:.6f} eV")
print(f"equal-mobility temperature, constant sigma: {t_equal:.3f} K")
print(f"Erginsoy mobility: {mu_law * 1e4:.4e} cm2/Vs")
print("T (K) | constant-sigma mobility | s-wave model mobility (cm2/Vs)")
for t in temperatures:
    print(f"{t:.0f} | {mu_constant(t) * 1e4:.4e} | {mu_model[t] * 1e4:.4e}")
print(f"thermal k a at 2 K (E = 3kT/2): {ka:.4f} (dimensionless)")
print(f"mobility ratio at 2 K, model/constant: {mu_model[2.0] / mu_use:.3f}")
print(f"transport sigma ratio, with/without p-wave: {with_p / without_p:.3f}")
print(f"mobility ratio, with/without ionised centres: {mu_with_ions / mu_use:.3f}")
print(f"rough masses, long. and transv.: {M_LONG}, {M_TRANS} m_e")
print(f"conductivity, density-of-states mass: {m_cond:.3f}, {m_dos:.3f} m_e")
print(f"mobility ratio, density-of-states mass/0.26: {mu_dos / mu_use:.3f}")
print(f"sigma ratio, six unsplit valleys/one: {valley_ratio:.3f}")
print(f"rough real donor binding: {E_DONOR:.3f} eV")
print(f"sigma ratio, radius from real binding: {(radius_real / bohr)**2:.3f}")
print(f"mean free path at sigma(0): {free_path * ANG:.1f} angstrom")
print(f"k times mean free path at 2 K: {k_thermal * free_path:.2f}")
print(f"donor Rydberg / kT at 2 K: {ryd * C.e / (C.k * T_USE):.1f}")
print("all assertions hold")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 198, in <module>
    assert abs(mobility(law_length, temperature) / mu_law - 1) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The physics was right; the fault was in the thermal integral. Its integrand is a scattering time of about 1e-11 s, far below the integrator's default absolute error limit, so the integrator stopped after its first coarse estimate and the mobility missed the 1e-6 test. The absolute limit is now set to zero and a relative limit of 1e-8 controls the integral. No formula, tested quantity or test tolerance has changed.

The change:

```diff
@@ -172,5 +172,7 @@
         k = np.sqrt(2 * m * C.k * temperature * x) / C.hbar
         return x**1.5 * np.exp(-x) / (inverse_length(k) * C.hbar * k / m)
-    return C.e / m * quad(integrand, 0, 40, limit=300)[0] / gamma(2.5)
+    # The integrand is a tiny time in seconds: only a relative limit is useful.
+    mean_time = quad(integrand, 0, 40, limit=300, epsabs=0, epsrel=1e-8)[0]
+    return C.e / m * mean_time / gamma(2.5)
 
 
```

The mended program passes:

```
singlet, triplet lengths: 5.97, 1.77 Bohr radii
singlet length: 3.159 angstrom
triplet length: 0.937 angstrom
singlet part of sigma(0): 31.35 angstrom^2
triplet part of sigma(0): 8.27 angstrom^2
sigma(0): 141.50 Bohr radii^2
sigma(0): 39.62 angstrom^2
k_c a: 0.1413 (dimensionless)
E_c for hydrogen: 0.2718 eV
s-wave limit k a = pi/5: 0.6283 (dimensionless)
energy at s-wave limit, hydrogen: 5.371 eV
polarisability: 4.500 Bohr radii^3
model cut-offs: 0.9825, 0.6421 angstrom
k a | s-wave model sigma/a^2 | Erginsoy sigma/a^2 | Erginsoy/model
0.0100 | 144.04 | 2000.00 | 13.885
0.0500 | 144.26 | 400.00 | 2.773
0.1000 | 131.03 | 200.00 | 1.526
0.1413 | 115.95 | 141.50 | 1.220
0.2000 | 95.43 | 100.00 | 1.048
0.3000 | 69.12 | 66.67 | 0.964
0.4000 | 51.65 | 50.00 | 0.968
0.5000 | 39.42 | 40.00 | 1.015
ratio range for k a 0.2-0.5: 0.959 to 1.048
donor inputs: mass 0.26 m_e, dielectric constant 11.7
neutral donors: 5.0e+15 cm^-3
ionised centres: 5.0e+11 cm^-3
temperature of use: 2.0 K
donor Bohr radius: 23.81 angstrom
donor Rydberg: 0.02584 eV
donor sigma(0): 8.0236e+04 angstrom^2
donor E_c: 0.000516 eV
equal-mobility temperature, constant sigma: 3.390 K
Erginsoy mobility: 6.3800e+04 cm2/Vs
T (K) | constant-sigma mobility | s-wave model mobility (cm2/Vs)
1 | 1.1747e+05 | 1.2174e+05
2 | 8.3067e+04 | 9.3593e+04
4 | 5.8737e+04 | 7.6416e+04
10 | 3.7149e+04 | 6.5484e+04
thermal k a at 2 K (E = 3kT/2): 0.1000 (dimensionless)
mobility ratio at 2 K, model/constant: 1.127
transport sigma ratio, with/without p-wave: 1.050
mobility ratio, with/without ionised centres: 0.910
rough masses, long. and transv.: 0.92, 0.19 m_e
conductivity, density-of-states mass: 0.258, 0.321 m_e
mobility ratio, density-of-states mass/0.26: 1.375
sigma ratio, six unsplit valleys/one: 1.601
rough real donor binding: 0.045 eV
sigma ratio, radius from real binding: 0.574
mean free path at sigma(0): 2492.6 angstrom
k times mean free path at 2 K: 10.47
donor Rydberg / kT at 2 K: 149.9
all assertions hold
```
